# Temperature Offset from a Thin Dielectric Film under a Three-Omega Heater: test program

```python
"""
Result under test: a thin, poorly conducting film under a wide three-omega
heater adds P*t/(kappa_f*w) to the complex temperature amplitude.
P: amplitude of the oscillating power per length; w: full heater width;
t: film thickness; kappa: thermal conductivity; C: heat capacity per volume;
f: current frequency, so heating has angular frequency Omega = 4*pi*f.
Suffixes: f film, s substrate, h heater. Time factor exp(+i*Omega*time).
All internal quantities are in SI units. Material values are rough inputs.
"""
import numpy as np
from scipy.linalg import toeplitz
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import zeta

P = 50.0
w = 30e-6
t = 300e-9
kappa_f, C_f = 1.3, 1.7e6
kappa_s, C_s = 140.0, 1.65e6
h_h, kappa_h, C_h = 100e-9, 60.0, 2.9e6
R_contact = 1e-8
wafer = 500e-6


def wave_nodes(width, finest):
    """Gauss points in k, resolving oscillations over the heater width."""
    step = 4 * np.pi / width
    count = int(np.ceil(120 / finest / step))
    edges = np.concatenate(([0.0], np.geomspace(1.0, step, 32),
                            step * np.arange(2, count + 1)))
    x, g = np.polynomial.legendre.leggauss(16)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    return ((mid[:, None] + half[:, None] * x).ravel(),
            (half[:, None] * g).ravel())


def impedance(k, f, film=t, kf=kappa_f, cf=C_f, ks=kappa_s, cs=C_s,
              contact=0.0, back="infinite"):
    """Surface temperature divided by surface heat flux at wave number k."""
    omega = 4 * np.pi * f
    qs = np.sqrt(k**2 + 1j * omega * cs / ks)
    z = 1 / (ks * qs)
    if back == "insulated":
        z = z / np.tanh(qs * wafer)
    if back == "sink":
        z = z * np.tanh(qs * wafer)
    if film == 0:
        return z
    z = z + contact
    qf = np.sqrt(k**2 + 1j * omega * cf / kf)
    zf, tau = 1 / (kf * qf), np.tanh(qf * film)
    return zf * (z + zf * tau) / (zf + z * tau) + contact


def rise(f, width=w, finest=t, **options):
    """Complex heater temperature amplitude, averaged over the width."""
    k, weight = wave_nodes(width, finest)
    window = np.sinc(k * width / (2 * np.pi))**2
    return P / np.pi * np.sum(weight * window * impedance(k, f, **options))


def graded(length, first, ratio=1.08):
    n = int(np.ceil(np.log(1 + length * (ratio - 1) / first) / np.log(ratio)))
    sizes = ratio**np.arange(n)
    return length * sizes / sizes.sum()


def laplacian(g):
    """Conductance matrix of a chain with link conductances g."""
    main = np.concatenate((g, [0.0])) + np.concatenate(([0.0], g))
    return diags([-g, main, -g], [-1, 0, 1])


def finite_volume(f, with_film):
    """Direct 2D solution of the heat equation on half the cross-section."""
    omega = 4 * np.pi * f
    reach = 10 * np.sqrt(kappa_s / (C_s * omega))
    inner = graded(w / 2, 0.03e-6)[::-1]
    dx = np.concatenate((inner, graded(reach, 0.03e-6)))
    dy = graded(reach, 0.03e-6)
    kap, cap = np.full(dy.size, kappa_s), np.full(dy.size, C_s)
    if with_film:
        dy = np.concatenate((np.full(12, t / 12), dy))
        kap = np.concatenate((np.full(12, kappa_f), kap))
        cap = np.concatenate((np.full(12, C_f), cap))
    side = laplacian(2 / (dx[1:] + dx[:-1]))
    res = dy / (2 * kap)
    down = laplacian(1 / (res[1:] + res[:-1]))
    matrix = (kron(side, diags(kap * dy)) + kron(diags(dx), down)
              + 1j * omega * kron(diags(dx), diags(cap * dy)))
    source = np.zeros((dx.size, dy.size), dtype=complex)
    flux = P / w
    source[:inner.size, 0] = flux * inner
    temp = spsolve(matrix.tocsc(), source.ravel()).reshape(source.shape)
    surface = temp[:inner.size, 0] + flux * res[0]
    return np.sum(surface * inner) / (w / 2)


def rise_real_heater(f, film, cap_h, kap_h, n=60):
    """Heater split into strips that store heat and conduct sideways."""
    omega, d = 4 * np.pi * f, w / n
    k, weight = wave_nodes(w, t)
    base = weight * np.sinc(k * d / (2 * np.pi))**2
    base = base * impedance(k, f, film=film) / np.pi
    column = np.array([np.sum(base * np.cos(k * m * d)) for m in range(n)])
    green = toeplitz(column, column)
    loss = (1j * omega * cap_h * h_h * d * np.eye(n)
            + kap_h * h_h / d * laplacian(np.ones(n - 1)).toarray())
    power = np.linalg.solve(np.eye(n) + loss @ green, np.full(n, P / n))
    return np.mean(green @ power)


def pair(z):
    return f"{z.real * 1e3:.2f}, {z.imag * 1e3:.2f} mK"


ideal = P * t / (kappa_f * w)

# Window integral; the cut-off tail is of relative size 2/(pi*w*kmax).
k, weight = wave_nodes(w, t)
window_area = np.sum(weight * np.sinc(k * w / (2 * np.pi))**2)
assert abs(window_area * w / np.pi - 1) < 1e-4

# Transform solution against the direct heat-equation solution.
fv = {}
for f in (1e3, 1e4):
    bare_fv, film_fv = finite_volume(f, False), finite_volume(f, True)
    bare, added = rise(f, film=0), rise(f) - rise(f, film=0)
    fv[f] = film_fv - bare_fv
    assert abs(bare_fv / bare - 1) < 5e-3
    assert abs(fv[f] / added - 1) < 2e-3
    assert abs(fv[f] / ideal - 1) < 0.03

# Logarithmic law of the bare substrate at low frequency.
q0 = np.sqrt(4 * np.pi * 100 * C_s / kappa_s)
log_law = P / (np.pi * kappa_s) * (-np.log(q0 * w / 2) + 1.5
                                  - np.euler_gamma - 1j * np.pi / 4)
assert abs(log_law / rise(100, film=0) - 1) < 0.01

# Sideways spreading in a film over an almost perfect heat sink, for uniform
# heater flux. A conducting metal line has a larger coefficient.
edge_coefficient = 14 * zeta(3) / np.pi**3
for width in (10 * t, 100 * t):
    static = rise(1e-4, width=width, ks=1e9)
    deficit = 1 - static.real * kappa_f * width / (P * t)
    assert abs(deficit - edge_coefficient * t / width) < 1e-5

# Need for a poor conductor: half the substrate conductivity, then all of it.
thin = 30e-9
bare_slow = rise(1, finest=thin, film=0)
half_k = rise(1, finest=thin, film=thin, kf=kappa_s / 2, cf=C_s) - bare_slow
half_ratio = half_k.real * (kappa_s / 2) * w / (P * thin)
assert abs(half_ratio - 0.75) < 0.01
same = rise(1, finest=thin, film=thin, kf=kappa_s, cf=C_s) - bare_slow
assert abs(same) < 1e-6 * abs(bare_slow)

# Frequency sweep and the sum of the estimated relative errors.
table = []
for f in (1e2, 1e3, 1e4, 1e5):
    omega = 4 * np.pi * f
    bare = rise(f, film=0)
    added = rise(f) - bare
    estimate = (edge_coefficient * t / w + omega * C_f * t**2 / (3 * kappa_f)
                + kappa_f * C_f / (kappa_s * C_s)
                + t * C_f * np.sqrt(omega / (kappa_s * C_s)))
    deviation = abs(added / ideal - 1)
    assert deviation < estimate
    table.append((f, np.sqrt(kappa_s / (C_s * omega)), bare, added,
                  abs(rise(f)) - abs(bare), deviation, estimate))

# Contact resistances above and below the film.
f0 = 1e3
total = rise(f0)
contact_extra = rise(f0, contact=R_contact) - total
assert abs(contact_extra / (2 * P * R_contact / w) - 1) < 0.02

# Heater heat capacity and sideways conduction. The 0.5 um strips are wider
# than the film and miss the crowding of flux at the heater edges. With finer
# strips the film adds about 380.5 mK in phase under the conducting heater.
plain = rise_real_heater(f0, t, 0.0, 0.0)
assert abs(plain / total - 1) < 1e-6
storage_shift = rise_real_heater(f0, t, C_h, 0.0) - plain
lumped = -1j * 4 * np.pi * f0 * C_h * h_h * w * total**2 / P
assert abs(storage_shift / lumped - 1) < 0.05
heater_added = (rise_real_heater(f0, t, C_h, kappa_h)
                - rise_real_heater(f0, 0, C_h, kappa_h))

print(f"Power per length amplitude P: {P:.0f} mW/mm")
print(f"Heater width w: {w * 1e6:.0f} um; film t: {t * 1e9:.0f} nm")
print(f"Film: kappa {kappa_f} W/(m K), C {C_f / 1e6:.2f} MJ/(m3 K)")
print(f"Substrate: kappa {kappa_s:.0f} W/(m K), C {C_s / 1e6:.2f} MJ/(m3 K)")
print(f"Ru heater: {h_h * 1e9:.0f} nm, kappa {kappa_h:.0f} W/(m K), "
      f"C {C_h / 1e6:.1f} MJ/(m3 K)")
print(f"Heat flux P/w: {P / w / 1e4:.1f} W/cm2")
print(f"Film resistance t/kappa_f: {t / kappa_f:.3e} m2 K/W")
print(f"Film diffusion time t^2 C_f/kappa_f: "
      f"{t**2 * C_f / kappa_f * 1e6:.3f} us")
print(f"Formula P t/(kappa_f w): {ideal * 1e3:.2f} mK = {ideal:.4f} K")
print("Pairs below: in-phase, out-of-phase part")
for f, depth, bare, added, magnitude, deviation, estimate in table:
    print(f"Current frequency {f:.0f} Hz; depth {depth * 1e6:.1f} um")
    print(f"  bare substrate: {pair(bare)}")
    print(f"  added by film: {pair(added)}")
    print(f"  growth of magnitude: {magnitude * 1e3:.2f} mK")
    print(f"  deviation from formula: {deviation * 100:.2f} %; "
          f"estimate {estimate * 100:.2f} %")
for f in fv:
    print(f"Direct solution, added at {f:.0f} Hz: {pair(fv[f])}")
print(f"Logarithmic law, bare, 100 Hz: {pair(log_law)}")
print(f"Spreading coefficient 14 zeta(3)/pi^3 (uniform flux): {edge_coefficient:.4f}")
print(f"Spreading loss in the example (uniform flux): {edge_coefficient * t / w * 100:.2f} %")
print(f"Added/formula if kappa_f = kappa_s/2 (30 nm, 1 Hz): {half_ratio:.4f}")
print(f"Each contact resistance (rough): {R_contact:.0e} m2 K/W")
print(f"Two contacts add at 1000 Hz: {pair(contact_extra)}")
print(f"  relative to formula: {contact_extra.real / ideal * 100:.1f} %")
print(f"Ru storage shifts total at 1000 Hz: {pair(storage_shift)}")
print(f"Added by film, Ru heater in coarse strips (edge crowding missed), 1000 Hz: {pair(heater_added)}")
print(f"Wafer thickness: {wafer * 1e6:.0f} um; effects at 100 Hz:")
for back in ("insulated", "sink"):
    bare = rise(100, film=0, back=back)
    added = rise(100, back=back) - bare
    print(f"  {back} back, bare: {pair(bare)}")
    print(f"  {back} back, added by film: {pair(added)}")
    assert abs(added / ideal - 1) < 0.02
print("all assertions hold")
```

Running it gives:

```
Power per length amplitude P: 50 mW/mm
Heater width w: 30 um; film t: 300 nm
Film: kappa 1.3 W/(m K), C 1.70 MJ/(m3 K)
Substrate: kappa 140 W/(m K), C 1.65 MJ/(m3 K)
Ru heater: 100 nm, kappa 60 W/(m K), C 2.9 MJ/(m3 K)
Heat flux P/w: 166.7 W/cm2
Film resistance t/kappa_f: 2.308e-07 m2 K/W
Film diffusion time t^2 C_f/kappa_f: 0.118 us
Formula P t/(kappa_f w): 384.62 mK = 0.3846 K
Pairs below: in-phase, out-of-phase part
Current frequency 100 Hz; depth 259.8 um
  bare substrate: 429.18, -89.04 mK
  added by film: 382.21, -0.22 mK
  growth of magnitude: 377.97 mK
  deviation from formula: 0.63 %; estimate 1.62 %
Current frequency 1000 Hz; depth 82.2 um
  bare substrate: 298.74, -87.58 mK
  added by film: 381.78, -1.02 mK
  growth of magnitude: 374.95 mK
  deviation from formula: 0.78 %; estimate 1.92 %
Current frequency 10000 Hz; depth 26.0 um
  bare substrate: 171.94, -79.31 mK
  added by film: 379.79, -5.19 mK
  growth of magnitude: 368.81 mK
  deviation from formula: 1.84 %; estimate 3.18 %
Current frequency 100000 Hz; depth 8.2 um
  bare substrate: 68.97, -51.44 mK
  added by film: 369.89, -28.12 mK
  growth of magnitude: 359.97 mK
  deviation from formula: 8.25 %; estimate 10.19 %
Direct solution, added at 1000 Hz: 381.80, -1.02 mK
Direct solution, added at 10000 Hz: 379.81, -5.19 mK
Logarithmic law, bare, 100 Hz: 429.13, -89.29 mK
Spreading coefficient 14 zeta(3)/pi^3 (uniform flux): 0.5428
Spreading loss in the example (uniform flux): 0.54 %
Added/formula if kappa_f = kappa_s/2 (30 nm, 1 Hz): 0.7469
Each contact resistance (rough): 1e-08 m2 K/W
Two contacts add at 1000 Hz: 33.13, -0.06 mK
  relative to formula: 8.6 %
Ru storage shifts total at 1000 Hz: -0.27, -1.00 mK
Added by film, Ru heater in coarse strips (edge crowding missed), 1000 Hz: 381.25, -1.83 mK
Wafer thickness: 500 um; effects at 100 Hz:
  insulated back, bare: 420.23, -89.30 mK
  insulated back, added by film: 382.22, -0.21 mK
  sink back, bare: 438.92, -88.39 mK
  sink back, added by film: 382.20, -0.24 mK
all assertions hold
```
